Where oxide vacancy creation pins the Fermi level of a gate

In a threshold-voltage calculation for a metal gate on a high-permittivity oxide, one has to decide which work function to enter: that of the clean metal, or a lower one set by charged oxygen vacancies formed during the anneal. If vacancies set it, a second decision follows: how much of the vacancy formation energy separates the gate Fermi level from the donor level, and whether that energy includes the entropy of placing vacancies on lattice sites. In the one-plane example worked below, the first decision moves the work function by about 0.7 eV, and leaving out the entropy would change the result by about 0.3 eV.

The reaction takes an oxygen atom out of the oxide, puts it into a fixed sink, and leaves a vacancy whose two electrons go to the gate:

lattice O → V(2+) in oxide + 2 electrons in gate + O in sink.

The sink may be silicon that oxidizes, or a gas. It must be named, because its oxygen chemical potential is part of the cost. Let G0 be the free energy of forming one neutral vacancy with this sink, at the vacancy concentration actually present. All one-electron energies are electron energies, counted positive upwards, and e is the positive elementary charge.

The donor levels are defined thermodynamically. The level ε(+/0) is the Fermi energy at which the neutral and singly charged vacancies cost the same free energy; ε(2+/+) is the corresponding energy for the two charged states. Lattice relaxation is thus included. The entropy of the two spin states of the singly charged vacancy is left out of these free energies and counted separately where it is needed. Moving the first electron from the vacancy to the gate, at Fermi level E_F, releases ε(+/0) − E_F, and moving the second releases ε(2+/+) − E_F. Hence

G(+) = G0 − [ε(+/0) − E_F],

G(2+) = G(+) − [ε(2+/+) − E_F]
= G0 − [ε(+/0) + ε(2+/+) − 2E_F].

The two levels enter as a sum, so only their mean matters for the doubly charged state. Define

E_D = [ε(+/0) + ε(2+/+)]/2,  Δ = E_D − E_F.

Then

G(2+) = G0 − 2Δ.

Creation lowers the free energy while G(2+) is negative, and the reverse reaction lowers it when G(2+) is positive. Net creation therefore stops at G(2+) = 0:

E_D − E_F = G0/2.

The Fermi level lies below the mean donor level by half the neutral formation free energy. The half comes from the two electrons: on average, each has to supply half of the cost.

This presumes that the doubly charged vacancy is the first to reach zero cost as Δ grows. To find when that is so, write U = ε(+/0) − ε(2+/+), which gives ε(+/0) = E_D + U/2. The singly charged vacancy then costs

G(+) = G0 − Δ − U/2.

At the proposed stopping point, Δ = G0/2, this becomes

G(+) = G0 − G0/2 − U/2 = (G0 − U)/2.

It is positive if G0 > U, so singly charged vacancies are then not favoured at the stopping point. The neutral vacancy must also cost energy, G0 > 0; otherwise the oxide loses oxygen whatever the gate does. At low temperature the result holds under both conditions, G0 > 0 and G0 > U. A negative U, for which the singly charged state is never the most stable one, satisfies the second whenever the first holds. At finite temperature G0 should exceed both 0 and U by several kT; otherwise vacancies in other charge states are also common, and the gap is smaller than G0/2.

If U > G0 > 0, single donation sets the limit. At low temperature, where mixing can be dropped, G(+) = 0 gives

Δ = G0 − U/2,  or  E_F = ε(+/0) − G0.

For G0 = 2.00 eV and U = 2.60 eV the stopping gap is 2.00 − 1.30 = 0.70 eV, instead of the 1.00 eV that the half rule would give.

So far the condition says where creation stops, but not why a system that starts with a larger gap should arrive there. The reason is electrostatic. Suppose that N vacancies per unit area lie in one plane of the oxide, parallel to the gate. They carry charge +2eN per area and the gate receives −2eN. Smear the vacancy charge evenly over its plane, which is a mean-field assumption, apply no bias, and let the field behind the plane be zero. Between gate and plane the displacement then has magnitude 2eN. A layer of thickness d and relative permittivity κ takes up a voltage 2eNd/(ε₀κ), so the total voltage is 2eNt/ε₀, with

t = Σ d/κ,

the sum running over the layers between gate and vacancies.

The plane is positive, so its electrostatic potential is higher than that of the gate, and an electron there has a lower energy. The donor levels sink towards E_F. With Δ0 the gap before any vacancy has formed,

Δ = Δ0 − 2e²Nt/ε₀.

Each new vacancy thus reduces the energy that the next one gains by giving up its electrons.

The same result must follow from the total free energy, and this route also shows how mixing enters. Let g0 be the neutral formation free energy without the entropy of site mixing, N_s the number of oxygen sites per area in the plane, and c = N/N_s the vacancy fraction. In the absence of the collective field each vacancy would contribute g0 − 2Δ0. The field stores half of charge times voltage, so

F = N(g0 − 2Δ0) + ½(2eN)(2eNt/ε₀) − T S_mix
= N(g0 − 2Δ0) + 2e²N²t/ε₀ − T S_mix.

For vacancies placed at random on the sites,

S_mix = −k N_s [c ln c + (1−c) ln(1−c)].

Since dc/dN = 1/N_s, its contribution to the derivative of F is

d(−T S_mix)/dN = kT [ln c + 1 − ln(1−c) − 1]
= kT ln[c/(1−c)].

The field term contributes 4e²Nt/ε₀, which is twice the level shift, 2(Δ0 − Δ). The factor one half in the stored energy has been cancelled by differentiating N². Together,

dF/dN = g0 − 2Δ0 + 2(Δ0 − Δ) + kT ln[c/(1−c)]
= g0 + kT ln[c/(1−c)] − 2Δ.

Setting this to zero gives

Δ = G0/2,  G0 = g0 + kT ln[c/(1−c)].

This fixes the meaning of "neutral formation free energy" in the rule: it includes mixing at the final vacancy fraction. For c below one half the logarithm is negative, so the gap is smaller than g0/2. The second derivative,

d²F/dN² = 4e²t/ε₀ + kT/[N(1−c)],

is positive. The free energy therefore has a single minimum: below the corresponding N vacancies are created, and above it they are filled again.

Two limits show when this equilibrium deserves the name pinning. At low temperature, with g0 held fixed, the mixing term vanishes. If Δ0 < g0/2, no vacancies form. If Δ0 > g0/2, they form until Δ = g0/2, at the density

N = ε₀(Δ0 − g0/2)/(2e²t).

A metal with a higher work function then produces more vacancies but ends at the same gap. The gap does not depend on the distance of the vacancies from the gate, although their number does.

At finite temperature the independence is incomplete. To find how much of a change in Δ0 survives, solve the equilibrium condition for c, which gives c/(1−c) = exp[(2Δ − g0)/kT], and differentiate:

dN/dΔ = 2N(1−c)/kT.

Differentiating Δ0 = Δ + 2e²Nt/ε₀ with respect to Δ, and writing δ = Δ0 − Δ for the level shift, gives

dΔ0/dΔ = 1 + (δ/N)(dN/dΔ) = 1 + 2δ(1−c)/kT.

The fraction of a small change in metal work function that reaches the final alignment is the inverse of this,

S = 1/[1 + 2δ(1−c)/kT].

For δ much larger than kT/2, and c small, S is close to zero and the Fermi level is pinned. In the opposite limit the vacancies hardly move their own levels, Δ stays near Δ0, and S is close to one. The equation Δ = G0/2 still holds there, but it is satisfied through the value of ln c, so it fixes the vacancy concentration and not the Fermi level. A smaller t gives each vacancy less leverage, but this need not remove the pinning: if Δ0 is well above g0/2, more vacancies form and make up for most of the loss. In the one-plane example below, removing the cap altogether would raise S only from 0.08 to 0.10, although the field across the remaining 0.3 nm of HfO2 would then be about 18 MV/cm, above usual breakdown fields, so this case shows the trend and not a real stack.

Consider now a metal with a work function of 5.00 eV on HfO2, with a 1.0 nm Al2O3 cap between them, annealed at 1300 K while silicon takes up the released oxygen. The cap is assumed free of vacancies. In the main model all vacancies lie in an oxygen plane 0.3 nm inside the HfO2, with 1.65×10¹⁵ sites per cm². The relative permittivities are 9 for the cap and 22 for HfO2. The mean donor level lies 3.60 eV below the vacuum level, g0 = 2.00 eV and U = 0.40 eV. The initial gap is

Δ0 = 5.00 − 3.60 = 1.40 eV.

It exceeds g0/2 = 1.00 eV, so vacancies would form even without the help of entropy. Solving the electrostatic and equilibrium conditions together gives N = 1.47×10¹³ cm⁻², or c = 0.0089. With kT = 0.112 eV the mixing term is

0.112 × ln(0.0089/0.9911) = −0.53 eV.

Hence G0 = 2.00 − 0.53 = 1.47 eV, which satisfies both G0 > 0 and G0 > U, and the stopping gap is G0/2 = 0.736 eV. Using g0/2 instead would have placed the Fermi level 0.26 eV too low.

The electrostatic side can be followed through the fields. The field in the cap is 5.91 MV/cm, or 0.591 V/nm, so the cap takes up 0.591 V. The displacement is continuous, so the field in HfO2 is smaller by 9/22, and 0.3 nm of it takes up 0.591 × (9/22) × 0.3 = 0.073 V. The donor level sinks by the sum, 0.664 eV, and 1.400 − 0.664 = 0.736 eV, as required. As a separate test, the free energy was evaluated for each whole number of vacancies, up to a tenth of the sites, on a large finite patch of this plane, with the number of arrangements counted by the binomial coefficient. Its minimum also lies at a gap of 0.736 eV.

Behind the charged plane, the oxide is aligned as if the gate had the effective work function

5.000 − 0.664 = 3.600 + 0.736 = 4.336 eV.

With everything else held fixed, a 4.8 eV metal ends at 4.318 eV and a 5.2 eV metal at 4.350 eV. A difference of 0.4 eV has shrunk to 0.032 eV, an average slope of 0.08. The formula for S, evaluated at the 5.0 eV gate, gives 1/(1 + 2 × 0.664 × 0.991/0.112) = 0.08 as well. The pinning is strong here because the level shift is about twelve times kT/2.

The largest simplification in the geometry is the single plane. The stopping condition is local: a vacancy added to plane j gains 2Δ_j and has the mixing term of its own plane, so

2Δ_j = g0 + kT ln[c_j/(1−c_j)].

When vacancies may occupy ten planes in a 3.0 nm film, the gap falls from 0.690 eV at the first plane to 0.539 eV at the last. By the local condition, the last plane then holds a fraction exp[−2(0.690 − 0.539)/0.112] ≈ 0.07 of the density in the first, for these small c. The total rises by only 7%, to 1.57×10¹³ cm⁻², but the deeper charge adds a voltage drop within the film. Behind the film the effective work function is 3.600 + 0.539 = 4.14 eV, about 0.20 eV below the one-plane value. The half rule survives in each plane, but no single gap describes the whole film.

The other corrections to the one-plane model that were evaluated are smaller. A discrete 2+ charge interacts with its own image in the cap and metal, which the smeared sheet leaves out. For this layer sequence the image energy is +0.036 eV per vacancy. It adds to g0 and, taken alone, raises the gap to 0.753 eV. The smeared sheet also leaves out that mobile 2+ charges avoid one another, which lowers their cost. A hypernetted-chain estimate for charges in this plane puts that at about −0.2 eV per vacancy, which outweighs the image energy; with both included the gap is about 0.65 to 0.66 eV. Letting the silicon substrate share the compensating charge during the anneal, as a second, metal-like electrode with a work function of 4.6 eV behind 3.0 nm of HfO2 and 1.0 nm of SiO2, gives 0.742 eV. This small change in the gap hides a larger one in the work function. The vacancy density rises to 1.64×10¹³ cm⁻², and if these vacancies stay in place, the effective work function with no field behind them is 4.26 eV, which is 0.08 eV lower than before. In the ten-plane film the same substrate lowers it by about 0.3 eV, to 3.8 eV, because more vacancies form and they lie deeper on average. A metal-like substrate overstates the effect: silicon at 1300 K holds only about 10¹⁹ carriers per cm³ and screens over about 2 nm, so its bands bend and take up part of the voltage. With this band bending the one-plane value is about 4.28 eV and the film value about 3.9 eV, a lowering of about 0.2 eV.

Singly charged vacancies are rare in the one-plane model; at the back of the film they reach about a tenth of the doubly charged ones, which changes the gap there by only about 0.002 eV. Their extra cost is G(+) − G(2+) = Δ − U/2, and they have two spin states, so their number relative to the doubly charged ones is

2 exp[−(Δ − U/2)/kT] = 2 exp(−0.536/0.112) ≈ 0.017.

Thermal electrons in the HfO2 conduction band are fewer than the vacancies by a factor of more than 10⁶, both in the one-plane model and in the film. A WKB estimate with rough barriers and a rough effective mass gives some 3×10⁻⁸ s for an electron to tunnel from the first plane to the gate, so in an anneal lasting about a second electron transfer is not the bottleneck in the one-plane model. From the back of the 3.0 nm film, direct tunnelling would take some ten seconds with the assumed mass of 0.4 electron masses, but only about a millisecond with half that mass, so the estimate does not settle whether transfer within a second needs a faster route, such as thermal emission into the HfO2 conduction band. The released oxygen would grow only about 0.003 nm of SiO2, so the silicon sink is not exhausted.

The uncertainty of g0 matters as well. In the one-plane model, lowering it by 0.5 eV gives a gap of about 0.50 eV, and raising it by 0.5 eV gives about 0.96 eV. The changes are slightly less than the 0.25 eV expected from halving, because the vacancy fraction adjusts and its logarithm opposes the change. The sink acts through the same quantity. Raising the oxygen chemical potential by δμ raises g0 by δμ, and at fixed c widens the gap by δμ/2. A supply of oxygen therefore moves the effective work function back towards that of the clean metal, provided that the oxygen reaches the vacancies.

Set beside real gate stacks, the layer thicknesses, permittivities and anneal temperature are of the usual size, while the donor level and g0 are rough values that depend on the oxide phase, the sink and the method used to compute them. High-work-function metals on HfO2 are known to lose effective work function in hot anneals, and exposure to oxygen can restore part of it. The model has the same sign, but this does not show that vacancies account for the whole change, since interface dipoles can contribute too. Of the geometric and electrostatic simplifications sized above, two matter most: spreading the vacancies through the film lowers the effective work function by about 0.20 eV, and letting the substrate share the charge of that film lowers it by about another 0.2 eV, or 0.3 eV if the substrate is treated as a metal. A short anneal may also end before oxygen equilibrates, which leaves the gap between its initial and equilibrium values if the oxide began with few vacancies. At 1300 K the cap may intermix with HfO2 or form vacancies of its own; the model does not size this. In the one-plane model the cap field is 59% of a rough breakdown field of 10 MV/cm, and that margin is uncertain at the anneal temperature. For the film annealed with the substrate as a second electrode, the cap field reaches about 75 to 80% of that value once there is no field behind the film.

For use in a device calculation, the shift found at the anneal temperature can be carried over to operation if the vacancies keep their number, position and charge on cooling, and if the levels and permittivities change little. Under those conditions the one-plane model gives an effective work function near 4.3 eV. The film model gives one near 4.1 eV if there is no field behind the film during the anneal, near 3.9 eV if a silicon substrate with band bending shares the charge, and near 3.8 eV if the substrate acts as a metal electrode. In this last case the gap at the back of the film is close to U/2, so some vacancies there can take back an electron on cooling; if their charges reach equilibrium with the gate at 300 K, the value rises by less than 0.05 eV. With no field behind the vacancies, an error of 0.5 eV in g0 moves the one-plane value by about 0.23 eV and the film value by about 0.25 eV.

Computed values

```
INPUTS (rough typical material values)
Anneal temperature: 1300 K
Thermal energy kT: 0.1120 eV
Neutral cost without mixing g0: 2.00 eV
Mean donor level below vacuum: 3.60 eV
Initial gate work function: 5.00 eV
Level difference U: 0.40 eV
Al2O3 cap thickness: 1.0 nm
Al2O3 relative permittivity: 9.0
Vacancy plane depth in HfO2: 0.3 nm
HfO2 relative permittivity: 22.0
Oxygen sites in plane: 1.650e+15 cm^-2
MAIN RESULT (one plane)
Initial gap E_D-E_F: 1.400 eV
Low-temperature stopping gap g0/2: 1.000 eV
Vacancy density: 1.471e+13 cm^-2
Vacancy fraction c: 0.00891
Mixing term kT ln(c/(1-c)): -0.528 eV
Neutral cost with mixing G0: 1.472 eV
Stopping gap G0/2: 0.736 eV
Gap from electrostatics: 0.736 eV
Gap from explicit counting: 0.736 eV
Donor level shift: 0.664 eV
Effective work function: 4.336 eV
Effective value, 4.8 eV gate: 4.318 eV
Effective value, 5.2 eV gate: 4.350 eV
Pinning slope: 0.080
SINGLE-DONATION CASE (low temperature)
Large U: 2.60 eV
Stopping gap for large U: 0.700 eV
NEGLECTED EFFECTS
Film thickness: 3.0 nm
Film: gap at first plane: 0.690 eV
Film: gap at last plane: 0.539 eV
Film: total vacancies: 1.572e+13 cm^-2
Self-image energy: 0.0359 eV
Gap with self-image: 0.753 eV
Gap with substrate sharing: 0.742 eV
Singly/doubly charged ratio: 0.0167
Free electrons/vacancies: 1.44e-07
Tunnelling time to gate: 2.8e-08 s
Field in cap: 5.91 MV/cm
Rough cap breakdown field: 10 MV/cm
SiO2 grown by oxygen sink: 0.0033 nm
Gap if g0 is 0.5 eV lower: 0.503 eV
Gap if g0 is 0.5 eV higher: 0.963 eV
```
